\section*{Retardation and the dipole approximation in hydrogenic ions}

\section*{Problem}

An ion with nuclear charge $Z$ has one electron. Its length scale is $a=a_0/Z$, where $a_0$ is the Bohr radius, and it emits a photon of wave number $k=\omega/c$.

\begin{enumerate}
\item Show that $ka$ is of order $Z\alpha$ when the electron jumps between low shells, so that the photon energy is comparable to the binding energy. Find the coefficient for $2p\to1s$.
\item The dipole approximation replaces $e^{-i\mathbf k\cdot\mathbf r}$ by 1 in the emission amplitude. Estimate the photon energy of the $2p\to1s$ line at which this fails at the ten percent level, (a) if the first neglected term of the exponential is to have size $0.1$ at $r=a$, and (b) if the emission rate is to change by ten percent.
\end{enumerate}

Treat the electron nonrelativistically, without spin, and the nucleus as a fixed point charge.

\section*{Solution}

\subsection*{The size of $ka$}

The binding energy is of the order of the Coulomb energy at distance $a$, and by assumption so is $\hbar\omega$. Hence
\begin{equation}
ka=\frac{\hbar\omega\,a}{\hbar c}\sim\frac{Ze^2}{4\pi\varepsilon_0 a}\,\frac{a}{\hbar c}
=Z\,\frac{e^2}{4\pi\varepsilon_0\hbar c}=Z\alpha .
\end{equation}
The radius cancels: a smaller ion emits a proportionally shorter wavelength, apart from the factor $Z$ by which its nucleus attracts more strongly.

For the coefficient, use the Bohr levels $E_n=-Z^2E_h/(2n^2)$. The Hartree energy is $E_h=e^2/(4\pi\varepsilon_0a_0)=\alpha\hbar c/a_0$, which also equals $\alpha^2mc^2$ because $a_0=\hbar/(mc\alpha)$. For a jump from $n_i$ to $n_f$,
\begin{equation}
ka=\frac{E_{n_i}-E_{n_f}}{\hbar c}\,\frac{a_0}{Z}
=\frac{Z\alpha}{2}\left(\frac1{n_f^2}-\frac1{n_i^2}\right).
\label{eq:ka}
\end{equation}
For $2p\to1s$ the bracket is $3/4$, so
\begin{equation}
ka=\tfrac38Z\alpha,\qquad
\hbar\omega=\tfrac38Z^2E_h=\tfrac38(Z\alpha)^2mc^2 .
\label{eq:line}
\end{equation}

The same parameter measures the electron's speed. In a Coulomb field the virial theorem gives $\langle T\rangle=-E$, so in $1s$
\begin{equation}
\tfrac12m\langle v^2\rangle=\tfrac12Z^2\alpha^2mc^2
\quad\Longrightarrow\quad \frac{v_{\rm rms}}{c}=Z\alpha .
\label{eq:speed}
\end{equation}
A small $ka$ on this line therefore goes together with a slow electron.

\subsection*{(a) The phase criterion}

Setting $ka=0.1$ in (\ref{eq:line}) gives $Z\alpha=0.8/3=0.267$, or $Z\approx37$. Eliminating $Z\alpha=\tfrac83ka$ from the photon energy,
\begin{equation}
\hbar\omega=\tfrac38\left(\tfrac83\right)^2(ka)^2mc^2
=\tfrac83(0.1)^2\times511\ \text{keV}\approx14\ \text{keV}.
\end{equation}
This criterion looks only at the size of the phase. Whether an observable changes by ten percent there depends on whether the neglected term contributes to it.

\subsection*{What the linear term does}

Let $\boldsymbol\epsilon$ be a real polarization vector, with $\boldsymbol\epsilon\cdot\mathbf k=0$. The emission amplitude is proportional to
\begin{equation}
M(\mathbf k)=\langle f|e^{-i\mathbf k\cdot\mathbf r}\,\boldsymbol\epsilon\cdot\mathbf p|i\rangle,
\qquad
e^{-i\mathbf k\cdot\mathbf r}=1-i\mathbf k\cdot\mathbf r-\tfrac12(\mathbf k\cdot\mathbf r)^2+\dots
\end{equation}
Under $\mathbf r\to-\mathbf r$ the $1s$ state is even, while $2p$ and $\mathbf p$ are odd. The first term of the series thus gives an even integrand. The linear term gives an odd one, which integrates to zero. For $2p\to1s$ the relative correction to the amplitude, and so to the rate, starts at order $(ka)^2$.

The linear term appears in some of the lines that the dipole approximation forbids, such as $3d\to1s$, where the parity argument is reversed. To find its size, let $\mathbf p=-i\hbar\nabla$ act to the left by partial integration. The surface terms vanish because the orbitals decay, and $\boldsymbol\epsilon\cdot\nabla e^{-i\mathbf k\cdot\mathbf r}=-i(\boldsymbol\epsilon\cdot\mathbf k)e^{-i\mathbf k\cdot\mathbf r}=0$. The gradient therefore acts on $\psi_{1s}\propto e^{-r/a}$ alone, for which $\nabla\psi_{1s}=-(\mathbf r/ar)\psi_{1s}$:
\begin{equation}
M(\mathbf k)=i\hbar\int\psi_i\,e^{-i\mathbf k\cdot\mathbf r}\,\boldsymbol\epsilon\cdot\nabla\psi_{1s}\,d^3r
=-\frac{i\hbar}{a}\int\frac{\boldsymbol\epsilon\cdot\mathbf r}{r}\,
\psi_{1s}\,e^{-i\mathbf k\cdot\mathbf r}\,\psi_i\,d^3r .
\label{eq:left}
\end{equation}

Take $\mathbf k$ along $z$ and $\boldsymbol\epsilon$ along $x$. The normalized orbitals are
\begin{equation}
\psi_{1s}=\frac{e^{-r/a}}{\sqrt{\pi a^3}},\quad
\psi_{2p_x}=\frac{x\,e^{-r/2a}}{4\sqrt{2\pi a^5}},\quad
\psi_{3d_{xz}}=\frac{\sqrt2\,xz\,e^{-r/3a}}{81\sqrt{\pi a^7}} .
\end{equation}
The angular integrals of $x^2/r^2$ and $x^2z^2/r^4$ are $4\pi/3$ and $\pi\int_{-1}^{1}(1-u^2)u^2\,du=4\pi/15$. With $\int_0^\infty r^ne^{-sr}dr=n!/s^{n+1}$, the integral in (\ref{eq:left}) for the $2p_x$ dipole term is
\begin{equation}
D=\frac{1}{4\sqrt2\,\pi a^4}\,\frac{4\pi}{3}\,3!\left(\frac{2a}{3}\right)^4
=\frac{16\sqrt2}{81}.
\end{equation}
For the linear term of $3d_{xz}$ the magnitude is
\begin{equation}
Q=k\,\frac{\sqrt2}{81\pi a^5}\,\frac{4\pi}{15}\,5!\left(\frac{3a}{4}\right)^6
=\frac{9\sqrt2}{128}\,ka .
\end{equation}
Their ratio is $Q/D=(729/2048)\,ka$. Here $k$ belongs to $3d\to1s$, for which (\ref{eq:ka}) gives $ka=\tfrac49Z\alpha$, so $Q/D=(81/512)Z\alpha\approx0.16\,Z\alpha$. The linear term thus opens a line whose amplitude is of first order in $Z\alpha$ relative to the allowed one. Its rate goes as the square of the amplitude and is of relative order $(Z\alpha)^2$. The rate of the allowed line has no first-order correction.

\subsection*{(b) The rate criterion}

For $2p\to1s$ the full exponential can be kept. Let the $2p$ orbital point along a unit vector $\mathbf n$, so that $\psi_i\propto(\mathbf n\cdot\mathbf r)e^{-r/2a}$. The exponentials of the two orbitals combine to $e^{-\mu r}$ with $\mu=1/a+1/(2a)=3/(2a)$, and (\ref{eq:left}) requires
\begin{equation}
T_{ij}=\int\frac{r_ir_j}{r}\,e^{-\mu r-i\mathbf k\cdot\mathbf r}\,d^3r
=-\frac{\partial^2J}{\partial k_i\,\partial k_j},\qquad
J=\int\frac{e^{-\mu r-i\mathbf k\cdot\mathbf r}}{r}\,d^3r ,
\end{equation}
since each derivative brings down a factor $-ir_i$, and $(-i)^2=-1$. The angular integral of the plane wave is $4\pi\sin(kr)/(kr)$, so
\begin{equation}
J=\frac{4\pi}{k}\int_0^\infty e^{-\mu r}\sin(kr)\,dr
=\frac{4\pi}{k}\,\frac{k}{\mu^2+k^2}=\frac{4\pi}{\mu^2+k^2}.
\end{equation}
The first derivative is $\partial J/\partial k_j=-8\pi k_j/(\mu^2+k^2)^2$. Differentiating again and changing the sign,
\begin{equation}
T_{ij}=\frac{8\pi\,\delta_{ij}}{(\mu^2+k^2)^2}-\frac{32\pi\,k_ik_j}{(\mu^2+k^2)^3}.
\end{equation}
Contraction with $\epsilon_i$ and $n_j$ removes the second term, because $\boldsymbol\epsilon\cdot\mathbf k=0$. What remains is $8\pi\,\boldsymbol\epsilon\cdot\mathbf n/(\mu^2+k^2)^2$. Dividing by its value at $k=0$,
\begin{equation}
\frac{M(\mathbf k)}{M(0)}=\left(1+\frac{k^2}{\mu^2}\right)^{-2}
=\left(1+\frac{4(ka)^2}{9}\right)^{-2}.
\label{eq:ratio}
\end{equation}
If $\boldsymbol\epsilon\cdot\mathbf n=0$, both amplitudes vanish. Otherwise the factor is the same for every emission direction, polarization and orientation of the orbital. The rate, summed over directions and polarizations at the given $\omega$, is therefore multiplied by the square of (\ref{eq:ratio}). Inserting $ka=\tfrac38Z\alpha$ gives
\begin{equation}
R=\left(1+\frac{4(ka)^2}{9}\right)^{-4}
=\left(1+\frac{(Z\alpha)^2}{16}\right)^{-4}
\approx1-\frac{(Z\alpha)^2}{4}.
\label{eq:R}
\end{equation}
The rate falls because contributions from different parts of the ion no longer add in phase. At $ka=0.1$ the loss is $1.8\%$ of the dipole rate, well below ten percent.

For a loss of ten percent set $R=0.9$:
\begin{equation}
(Z\alpha)^2=16\left(0.9^{-1/4}-1\right)=0.427,\qquad
\hbar\omega=\tfrac38\times0.427\times511\ \text{keV}\approx82\ \text{keV}.
\end{equation}
This corresponds to $Z\alpha=0.65$, $Z\approx90$ and $ka=0.25$.

\subsection*{A few ions}

The table follows the $2p\to1s$ line in this nonrelativistic model. The last column is $1-R$, the loss relative to the dipole rate.

\begin{center}
\begin{tabular}{rrrrrr}
\hline
$Z$ & $a$ (pm) & $\hbar\omega$ (keV) & $\lambda$ (pm) & $ka$ & loss (\%)\\
\hline
1 & 52.9 & 0.0102 & 121500 & 0.0027 & 0.0013\\
10 & 5.29 & 1.02 & 1215 & 0.027 & 0.13\\
37 & 1.43 & 14.0 & 89 & 0.10 & 1.8\\
79 & 0.67 & 64 & 19 & 0.22 & 7.9\\
\hline
\end{tabular}
\end{center}

For $Z=37$, for example, $ka=2\pi a/\lambda=2\pi\times1.43/88.75=0.101$. From $Z=1$ to $Z=10$ the radius falls by a factor 10 and the wavelength by 100, so $ka$ grows by 10 and the rate loss by about 100.

\subsection*{How far the estimates can be trusted}

Retardation is not the whole correction of order $(Z\alpha)^2$. The first relativistic term in the kinetic energy is $-p^4/(8m^3c^2)$. Relative to $p^2/2m$ its magnitude is $p^2/(4m^2c^2)$, which by (\ref{eq:speed}) is also of order $(Z\alpha)^2$; in $1s$ the ratio of the two expectation values is $\tfrac54(Z\alpha)^2$. Such terms change the energies and wave functions. Spin adds its own coupling to the field, proportional to $\boldsymbol\sigma\cdot(\mathbf k\times\boldsymbol\epsilon)$, which also vanishes in the dipole approximation and enters at the same order as retardation. With it, the leading change relative to the dipole rate is $+\tfrac18(Z\alpha)^2$ for $2p_{1/2}\to1s$ and $-\tfrac7{16}(Z\alpha)^2$ for $2p_{3/2}\to1s$. Only the average of these two, weighted $1:2$, equals the $-\tfrac14(Z\alpha)^2$ found above. Equation (\ref{eq:R}) isolates the effect of the exponential and is not a complete corrected rate.

At the phase threshold $(v_{\rm rms}/c)^2$ is $0.07$, and the nonrelativistic estimate of 14 keV is reasonable: for $Z=37$ the Dirac energies of the two components are 14.2 and 14.3 keV, against 14.0 keV in the table. At the rate threshold it is $0.43$. The figure of 82 keV is then an extrapolation of the spinless model into a range where the electron must already be treated relativistically; at $Z=90$ the Dirac line energies are 93 and 97 keV. It does not describe either resolved component of a real ion. In the Dirac theory with a point nucleus, the full rate falls ten percent below the dipole rate near $Z=66$ (48 keV) for $2p_{3/2}\to1s$, and rises ten percent above it near $Z=96$ (107 keV) for $2p_{1/2}\to1s$.

The length $a$ suits jumps that end in $1s$, where $e^{-r/a}$ limits the integrand. For $3p\to2s$, (\ref{eq:ka}) gives $ka=0.069\,Z\alpha$, while quadrature gives a leading rate change of $-0.072(Z\alpha)^2$. That is about $-15(ka)^2$, compared with $-\tfrac{16}{9}(ka)^2$ for $2p\to1s$. Writing the relative rate change as $-k^2L^2$ defines an effective squared length $L^2$, which is about $15a^2$ here against $\tfrac{16}{9}a^2$ for $2p\to1s$, so $ka$ alone understates the retardation. In terms of $Z\alpha$ the correction is still smaller than for $2p\to1s$.

Both thresholds refer to a line whose energy rises with $Z$. If the ion is fixed and the photon energy can be chosen freely, $ka=0.1$ means $\hbar\omega=0.1\,Z\hbar c/a_0$. For hydrogen this is 373 eV, far above the 10.2 eV of its $2p\to1s$ line.

The numerical check tests (\ref{eq:ratio}) by three-dimensional quadrature for an oblique emission direction, with the gradient acting on the $2p$ state instead of on $1s$.

\section*{Computed results}
\begin{verbatim}
fine-structure constant alpha = 0.0072974
Bohr radius a0 = 52.918 pm
Hartree energy = 27.2114 eV
electron rest energy = 510.999 keV
Radial grid, 2p-1s: Z, ka/(Z alpha), rms v/(Z alpha c) in 1s
   1  0.3750  1.0000
   3  0.3750  0.9999
largest deviation from closed amplitude ratio = 2.3e-15
3d-1s linear / 2p-1s dipole amplitude, over ka = 0.35596
same amplitude ratio, over Z alpha = 0.15820
Transition, ka/(Z alpha), rate change/(Z alpha)^2
  2p-1s  0.3750  -0.2500
  3p-1s  0.4444  -0.2222
  3p-2s  0.0694  -0.0722
2p-1s line: Z, a (pm), energy (keV), wavelength (pm), ka, rate loss (%)
   1  52.918  0.0102  121502.27  0.00274  0.0013
  10  5.292  1.0204  1215.02  0.02737  0.1330
  37  1.430  13.9696  88.75  0.10125  1.8020
  79  0.670  63.6848  19.47  0.21618  7.8944
Ten-percent phase criterion:
  Z alpha = rms v/c = 0.2667, (v/c)^2 = 0.0711
  Z = 36.54, ka = 0.1000
  photon energy = 13.63 keV
  rate loss from retardation = 1.76 %
Ten-percent rate criterion:
  Z alpha = rms v/c = 0.6535, (v/c)^2 = 0.4270
  Z = 89.55, ka = 0.2451
  photon energy = 81.83 keV
  rate loss from retardation = 10.00 %
hydrogen, free photon energy: ka = 0.1 at 372.9 eV
\end{verbatim}
